# Activationless intersystem crossing from the Marcus golden-rule rate: a program that tests the result

```python
# Result under test: the Marcus golden-rule rate of intersystem crossing
#   k = (2 pi/hbar) V^2 (4 pi lam kT)^(-1/2) exp(-(dE+lam)^2/(4 lam kT))
# and its activationless value (dE = -lam) near 4.7e8 1/s for
# V = 1 cm^-1, lam = 0.3 eV, T = 300 K.
# V: root of the summed squared spin-orbit couplings to the three sublevels
# dE: triplet minus singlet energy at relaxed minima; lam: reorganization energy
# Energies are in eV, times in s, unless a comment says otherwise.
import math
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import minimize

hbar = sc.hbar / sc.e
kB = sc.k / sc.e
cm_to_eV = sc.h * sc.c * 100 / sc.e
V = 1.0 * cm_to_eV
lam = 0.3
T = 300.0
kT = kB * T
golden = 2 * math.pi * V**2 / hbar


def marcus(dE, reorg=lam, temp=T):
    width = 4 * reorg * kB * temp
    return golden * math.exp(-(dE + reorg)**2 / width) / math.sqrt(math.pi * width)


def franck_condon(S, size):
    """Squared overlaps [n, m] of oscillator states with displaced ones."""
    n = np.arange(size)
    off = -math.sqrt(S) * np.sqrt(n[1:])
    _, vec = eigh_tridiagonal(n + S, off)
    return vec**2


def quantum_rate(dE, quantum, temp=T, size=900, nmax=150):
    """Thermal sum over one mode, lines averaged over one quantum.
    dE must be a whole multiple of the quantum."""
    overlap = franck_condon(lam / quantum, size)
    p = int(round(-dE / quantum))
    assert abs(p * quantum + dE) < 1e-9
    x = quantum / (kB * temp)
    total = 0.0
    for n in range(max(0, -p), nmax):
        total += (1 - math.exp(-x)) * math.exp(-n * x) * overlap[n, n + p]
    return golden * total / quantum


# Golden rule and sublevel sum: exact decay of one level into three ladders.
# This test uses hbar = 1 and an arbitrary energy unit.
spacing = 0.2
ladder = spacing * np.arange(-300, 301)
couplings = np.array([0.08, 0.10, 0.125])
size = 1 + 3 * len(ladder)
H = np.zeros((size, size))
H[np.arange(1, size), np.arange(1, size)] = np.tile(ladder, 3)
H[0, 1:] = np.repeat(couplings, len(ladder))
H[1:, 0] = H[0, 1:]
energy, states = eigh(H)
weight = states[0]**2
survival = [abs(np.sum(weight * np.exp(-1j * energy * t)))**2 for t in (1.0, 3.0)]
decay_exact = math.log(survival[0] / survival[1]) / 2
decay_golden = 2 * math.pi * np.sum(couplings**2) / spacing
# finite ladder width changes the decay by about half a percent
assert abs(decay_exact / decay_golden - 1) < 0.02

# Barrier: lowest singlet energy on the crossing surface of three modes.
parts = np.array([0.05, 0.10, 0.15])
for dE in (-0.1, -0.3, -0.6):
    crossing = {"type": "eq",
                "fun": lambda x, d=dE: d + np.sum(parts * (x - 1)**2)
                - np.sum(parts * x**2)}
    found = minimize(lambda x: np.sum(parts * x**2), [0.3, -0.2, 0.5],
                     constraints=[crossing], method="SLSQP",
                     options={"ftol": 1e-12, "maxiter": 200})
    assert found.success
    assert abs(found.fun - (dE + lam)**2 / (4 * lam)) < 1e-5

# Gap statistics: sample nuclear positions, compute both surfaces directly.
rng = np.random.default_rng(7)
x = rng.normal(size=(2000000, 3)) * np.sqrt(kT / (2 * parts))
gap0 = ((x - 1)**2) @ parts - (x**2) @ parts
sigma_sampled = float(np.std(gap0))
sigma = math.sqrt(2 * lam * kT)
assert abs(sigma_sampled / sigma - 1) < 0.005
for dE in (-0.1, -0.3):
    density = np.mean(np.abs(gap0 + dE) < 0.01) / 0.02
    # sampling noise is below one percent
    assert abs(golden * density / marcus(dE) - 1) < 0.025

# Marcus rate against explicit quantum sums with a slow mode.
worst = 0.0
for temp in (300.0, 400.0):
    for dE in (-0.1, -0.3, -0.6):
        ratio = quantum_rate(dE, 0.005, temp) / marcus(dE, temp=temp)
        worst = max(worst, abs(ratio - 1))
# remaining difference comes from the finite vibrational quantum
assert worst < 0.02

# Thermal return: ratio of reverse to forward quantum sums.
return_ratio = quantum_rate(lam, 0.005) / quantum_rate(-lam, 0.005)
assert abs(return_ratio / math.exp(-lam / kT) - 1) < 1e-3

k = marcus(-lam)
assert abs(k / 4.7e8 - 1) < 0.01

# Part of the reorganization energy in a fast stretch, initially unexcited.
stretch = 0.17


def stretch_rate(lam_fast):
    S = lam_fast / stretch
    numeric = franck_condon(S, 80)[0]
    total = 0.0
    for n in range(12):
        poisson = math.exp(-S) * S**n / math.factorial(n)
        assert abs(numeric[n] - poisson) < 1e-9
        total += poisson * marcus(-lam + n * stretch, lam - lam_fast)
    return total


# Static Gaussian spread of the gap in the film.
spread = 0.05
k_disorder = quad(lambda d: marcus(-lam + d) * math.exp(-d**2 / (2 * spread**2))
                  / (spread * math.sqrt(2 * math.pi)), -0.5, 0.5, points=[0])[0]
var_ratio = sigma**2 / (sigma**2 + spread**2)
assert abs(k_disorder / k / math.sqrt(var_ratio) - 1) < 1e-6

tau = 1e-11
k_other = 2e8
print(f"coupling V = {V/cm_to_eV:.1f} cm^-1 = {V:.5e} eV")
print(f"reorganization energy = {lam:.2f} eV, dE = {-lam:.2f} eV")
print(f"temperature = {T:.0f} K, kT = {kT:.6f} eV")
print(f"hbar = {hbar:.5e} eV s")
print(f"V^2 = {V**2:.5e} eV^2")
print(f"2 pi V^2/hbar = {golden:.5e} eV/s")
print(f"4 pi lam kT = {4*math.pi*lam*kT:.6f} eV^2")
print(f"gap density at zero = {1/math.sqrt(4*math.pi*lam*kT):.4f} 1/eV")
print(f"activationless rate k = {k:.4e} 1/s")
print(f"time constant 1/k = {1e9/k:.3f} ns")
print(f"gap spread sigma: formula {sigma:.4f} eV, sampled {sigma_sampled:.4f} eV")
print(f"dephasing time hbar/sigma = {1e15*hbar/sigma:.2f} fs")
print(f"ladder test: exact/golden decay = {decay_exact/decay_golden:.4f}")
print(f"largest quantum-sum deviation, 0.005 eV mode = {100*worst:.2f} %")
print(f"1 cm^-1 to each of three sublevels: k = {3*k:.3e} 1/s")
for quantum in (0.01, 0.05):
    kq = quantum_rate(-lam, quantum)
    print(f"all modes at {quantum:.2f} eV: k = {kq:.3e} 1/s, ratio {kq/k:.3f}")
print(f"fast stretch quantum = {stretch:.2f} eV")
for fast in (0.1, 0.2):
    ks = stretch_rate(fast)
    print(f"{fast:.1f} eV of lam in stretch: k = {ks:.3e} 1/s, ratio {ks/k:.3f}")
for gap in (0.1, 0.5, 0.9):
    barrier = (lam - gap)**2 / (4 * lam)
    print(f"S-T gap {gap:.1f} eV: barrier {barrier:.4f} eV, k = {marcus(-gap):.3e} 1/s")
print(f"static disorder {spread:.2f} eV: mean k = {k_disorder:.3e} 1/s,"
      f" ratio {k_disorder/k:.3f}")
for temp in (296.0, 400.0):
    print(f"at {temp:.0f} K: k = {marcus(-lam, temp=temp):.3e} 1/s")
print(f"return/forward ratio before sublevel average = {return_ratio:.3e}")
print(f"return rate, three equilibrated sublevels = {k*return_ratio/3:.3e} 1/s")
print(f"nuclear relaxation time (rough) = {tau*1e12:.0f} ps, k*tau = {k*tau:.4f}")
print(f"other singlet decay (rough) = {k_other:.1e} 1/s")
print(f"triplet yield = {k/(k+k_other):.3f}")
print("tests ok")
```

Output:

```
coupling V = 1.0 cm^-1 = 1.23984e-04 eV
reorganization energy = 0.30 eV, dE = -0.30 eV
temperature = 300 K, kT = 0.025852 eV
hbar = 6.58212e-16 eV s
V^2 = 1.53721e-08 eV^2
2 pi V^2/hbar = 1.46739e+08 eV/s
4 pi lam kT = 0.097460 eV^2
gap density at zero = 3.2032 1/eV
activationless rate k = 4.7004e+08 1/s
time constant 1/k = 2.127 ns
gap spread sigma: formula 0.1245 eV, sampled 0.1246 eV
dephasing time hbar/sigma = 5.28 fs
ladder test: exact/golden decay = 1.0054
largest quantum-sum deviation, 0.005 eV mode = 1.19 %
1 cm^-1 to each of three sublevels: k = 1.410e+09 1/s
all modes at 0.01 eV: k = 4.675e+08 1/s, ratio 0.995
all modes at 0.05 eV: k = 4.133e+08 1/s, ratio 0.879
fast stretch quantum = 0.17 eV
0.1 eV of lam in stretch: k = 3.489e+08 1/s, ratio 0.742
0.2 eV of lam in stretch: k = 3.021e+08 1/s, ratio 0.643
S-T gap 0.1 eV: barrier 0.0333 eV, k = 1.295e+08 1/s
S-T gap 0.5 eV: barrier 0.0333 eV, k = 1.295e+08 1/s
S-T gap 0.9 eV: barrier 0.3000 eV, k = 4.289e+03 1/s
static disorder 0.05 eV: mean k = 4.362e+08 1/s, ratio 0.928
at 296 K: k = 4.732e+08 1/s
at 400 K: k = 4.071e+08 1/s
return/forward ratio before sublevel average = 9.125e-06
return rate, three equilibrated sublevels = 1.430e+03 1/s
nuclear relaxation time (rough) = 10 ps, k*tau = 0.0047
other singlet decay (rough) = 2.0e+08 1/s
triplet yield = 0.702
tests ok
```
